# Choosing the Number of Fermi Poles for Equilibrium Contact Charge: test program

```python
# RESULT UNDER TEST
# Equilibrium electrons on lattice site i (two spins, chemical potential 0):
#   n_i = 2 * integral A_i(E) f(E) dE = 1 + 4 kT sum_p R_p Re G_ii(i kT y_p)
# where i*y_p, R_p are poles and residues of the tanh continued fraction cut
# at even order M (M/2 poles in the upper half plane). The error is at most
# 2 e_M(X), X = largest |E|/kT in the spectrum, for any resonance width.
# A_i: local density of states per spin; G: Green function; f: Fermi function.
# Model: metal chain | two-site-cell semiconductor chain with one defect site.
# Energies in eV, lengths in nm. gamma: half-width of a resonance at half height.
import numpy as np
from functools import lru_cache
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import expit, ive, kve

TEMPERATURE = 300.0
KT = const.k * TEMPERATURE / const.e
CELL = 0.39                       # semiconductor cell length, two sites
E_CATION, E_ANION = 1.2, -2.0     # conduction and valence edges
HOP = 1.0                         # semiconductor hopping
E_METAL, HOP_METAL = 0.0, 2.5
HOP_CONTACT = 1.0
DEFECT = -1.9                     # shift of the defect cation level
CENTER = (E_CATION + E_ANION) / 2
HALF_GAP = (E_CATION - E_ANION) / 2
OUTER = np.sqrt(HALF_GAP**2 + 4 * HOP**2)
BAND = 2 * HOP_METAL              # row-sum bound on |E| for the whole chain
X_MAX = BAND / KT
DEPTHS = (2, 3, 5)                # cells between contact and defect cell


def fermi(energy):
    return expit(-np.asarray(energy) / KT)


def fermi_poles(order):
    n = np.arange(1, order)
    b, v = eigh_tridiagonal(np.zeros(order), 0.5 / np.sqrt(4.0 * n**2 - 1))
    keep = b > 0
    return 1 / b[keep], v[0, keep]**2 / (4 * b[keep]**2)


def rational_fermi(x, order):
    y, r = fermi_poles(order)
    x = np.atleast_1d(x)[:, None]
    return 0.5 - np.sum(r * 2 * x / (x**2 + y**2), axis=1)


def fermi_error(x, order):
    s = np.pi * ive(order + 0.5, x / 2) / kve(order + 0.5, x / 2)
    return s / ((1 + np.exp(-x)) * (1 + s + np.exp(-x)))


def surface(z, e_first, e_second, hop):
    """End-site Green function of a semi-infinite alternating chain."""
    a, b = z - e_first, z - e_second
    root = np.sqrt(1 - 4 * hop**2 / (a * b))
    g = 2 / (a * (1 + root))
    return np.where(g.imag > 0, 2 / (a * (1 - root)), g)


def site_levels(depth, shift):
    levels = np.tile([E_CATION, E_ANION], depth + 9)
    levels[2 * depth] += shift
    return levels


def green(z, depth, shift=DEFECT, hop=HOP):
    """Diagonal Green function on all explicit semiconductor sites."""
    z = np.asarray(z, dtype=complex)
    levels = site_levels(depth, shift)
    sigma = HOP_CONTACT**2 * surface(z, E_METAL, E_METAL, HOP_METAL)
    left = []
    for level in levels:
        left.append(sigma)
        sigma = hop**2 / (z - level - sigma)
    sigma = hop**2 * surface(z, E_CATION, E_ANION, hop)
    result = []
    for level, sigma_left in zip(levels[::-1], left[::-1]):
        result.append(1 / (z - level - sigma_left - sigma))
        sigma = hop**2 / (z - level - sigma)
    return np.array(result[::-1])


def pole_charge(depth, order, shift=DEFECT):
    y, r = fermi_poles(order)
    return 1 + 4 * KT * green(1j * KT * y, depth, shift).real @ r


def resonance(depth, low, high, hop=HOP):
    """Energy, half-width and defect-site weight of a resonance."""
    def inverse(energy):
        return complex(1 / green(energy, depth, DEFECT, hop)[2 * depth])
    e0 = brentq(lambda e: inverse(e).real, low, high, xtol=1e-15, rtol=1e-14)
    step = 1e-5
    slope = (inverse(e0 + step) - inverse(e0 - step)).real / (2 * step)
    return e0, inverse(e0).imag / slope, 1 / slope


@lru_cache(maxsize=None)
def legendre(count):
    return np.polynomial.legendre.leggauss(count)


DENSE = (150, 20)                 # panels, points per panel
COARSE = (1, 300)


def edge_rule(low, high, mesh=DENSE):
    """Cosine map for square-root edges, split into panels in the angle."""
    panels, count = mesh
    x, w = legendre(count)
    half_panel = np.pi / (2 * panels)
    middle = (2 * np.arange(panels)[:, None] + 1) * half_panel
    theta = (middle + half_panel * x).ravel()
    half = (high - low) / 2
    weight = np.tile(w, panels) * half_panel * half * np.sin(theta)
    return (low + high) / 2 - half * np.cos(theta), weight


def peak_rule(center, gamma, width):
    """Panels shrinking geometrically towards a sharp peak."""
    count = max(1, int(np.ceil(np.log2(width / gamma))) + 1)
    off = width * 2.0**(-np.arange(count + 1))
    edges = np.concatenate([-off, [0.0], off[::-1]])
    x, w = legendre(20)
    half = np.diff(edges)[:, None] / 2
    mid = (edges[1:] + edges[:-1])[:, None] / 2
    return center + (mid + half * x).ravel(), (half * w).ravel()


def direct_charge(depth, upper, lower, mesh=DENSE):
    e0, g0, _ = upper
    e1, g1, _ = lower
    bottom, top = CENTER - OUTER, CENTER + OUTER
    w0, w1 = 0.4, (bottom - e1) / 2
    smooth = [(-BAND, e1 - w1), (e1 + w1, bottom), (bottom, E_ANION),
              (E_ANION, e0 - w0), (e0 + w0, E_CATION), (E_CATION, top), (top, BAND)]
    rules = [edge_rule(a, b, mesh) for a, b in smooth]
    rules += [peak_rule(e0, g0, w0), peak_rule(e1, g1, w1)]
    energy = np.concatenate([r[0] for r in rules])
    weight = np.concatenate([r[1] for r in rules])
    density = -green(energy, depth).imag / np.pi
    return 2 * density @ (weight * fermi(energy)), density @ weight, energy.size


def interval_weight(depth, low, high, mesh):
    energy, weight = edge_rule(low, high, mesh)
    return -green(energy, depth).imag @ weight / np.pi


print(f"kT = {KT:.6f} eV at {TEMPERATURE:.0f} K; spectral bound X = {X_MAX:.2f}")
print(f"cation, anion, metal levels = {E_CATION}, {E_ANION}, {E_METAL} eV")
print(f"hoppings semiconductor, metal, contact = {HOP}, {HOP_METAL}, {HOP_CONTACT} eV")
print(f"defect level shift = {DEFECT} eV; cell length = {CELL} nm")
print(f"semiconductor bands: {CENTER-OUTER:.4f} to {E_ANION} and {E_CATION} to {CENTER+OUTER:.4f} eV")

# Rational Fermi function: eigenvalue form against the Bessel-function error.
grid = np.linspace(0.5, 200, 400)
for order in (4, 12, 24, 40):
    found = rational_fermi(grid, order) - expit(-grid)
    assert np.max(np.abs(found - fermi_error(grid, order))) < 1e-11
    assert np.all(np.diff(fermi_error(grid, order)) >= -1e-15)
y, r = fermi_poles(8)
print("poles y_p for N=4:", " ".join(f"{v:.5f}" for v in y[np.argsort(y)]))
print("residues for N=4:", " ".join(f"{v:.5f}" for v in r[np.argsort(y)]))

# Number of poles for a given accuracy, at two temperatures.
TOL = 1e-8
for temperature in (300.0, 30.0):
    x_edge = BAND * const.e / (const.k * temperature)
    order = 2
    while abs(rational_fermi(x_edge, order)[0] - expit(-x_edge)) > TOL:
        order += 2
    estimate = np.sqrt(x_edge * np.log(1 / TOL) / 2) - 0.5
    assert abs(order - estimate) <= 3
    print(f"{temperature:.0f} K: poles for Fermi error {TOL:.0e} = {order//2}, estimate {estimate/2:.2f}")

# Pole sums against resonance-resolving real-energy integration.
data = {}
for depth in DEPTHS:
    upper = resonance(depth, -0.5, 0.6)
    lower = resonance(depth, -4.5, -3.05)
    direct, norm, nodes = direct_charge(depth, upper, lower)
    coarse_norm = direct_charge(depth, upper, lower, COARSE)[1]
    distance = (2 * depth + 1) * CELL / 2
    print(f"depth {distance:.3f} nm: E0 = {upper[0]:.6f} eV, gamma = {upper[1]:.4e} eV, Z = {upper[2]:.4f}")
    print(f"  lower resonance: E = {lower[0]:.5f} eV, gamma = {lower[1]:.3e} eV")
    print(f"  sum-rule error: coarse rule {np.max(np.abs(coarse_norm-1)):.1e}, dense rule {np.max(np.abs(norm-1)):.1e}")
    assert upper[1] > 0 and lower[1] > 0
    assert np.max(np.abs(norm - 1)) < 1e-7
    assert np.max(np.abs(pole_charge(depth, 48) - direct)) < 1e-7
    data[depth] = (upper, lower, direct)
    print(f"  defect-site electrons: direct {direct[2*depth]:.8f}, 24 poles {pole_charge(depth, 48)[2*depth]:.8f}")
    step = 2 * np.pi * upper[1] / np.log(2 / 1e-6)
    print(f"  uniform points for 1e-6: {2*BAND/step:.2e}; dense reference points: {nodes}")
assert data[2][0][1] > 10 * data[3][0][1] > 100 * data[5][0][1]
changes = []
for low, high in ((CENTER - OUTER, E_ANION), (E_CATION, CENTER + OUTER)):
    difference = interval_weight(5, low, high, COARSE) - interval_weight(5, low, high, DENSE)
    changes.append(np.max(np.abs(difference)))
print(f"coarse-rule error, deepest defect: valence band {changes[0]:.1e}, conduction band {changes[1]:.1e}")

print("defect-site |error| (electrons) at the three depths, and bound:")
for order in (8, 16, 24, 32, 40):
    errors = []
    bound = 2 * fermi_error(X_MAX, order)
    for depth in DEPTHS:
        error = np.abs(pole_charge(depth, order) - data[depth][2])
        assert np.max(error) <= bound + 1e-7   # quadrature rounding allowance
        errors.append(error[2 * depth])
    print(f"  N={order//2:2d}: " + " ".join(f"{v:.2e}" for v in errors) + f"; bound {bound:.2e}")

# Finite-chain diagonalization: no Green function and no lead self-energy.
depth = 3
metal_sites = 900
levels = np.concatenate([np.full(metal_sites, E_METAL), site_levels(depth, DEFECT),
                         np.tile([E_CATION, E_ANION], 50)])
bonds = np.full(levels.size - 1, HOP)
bonds[:metal_sites - 1] = HOP_METAL
bonds[metal_sites - 1] = HOP_CONTACT
energies, states = eigh_tridiagonal(levels, bonds)
finite = 2 * states**2 @ fermi(energies)
reference = pole_charge(depth, 60)
chain_part = finite[metal_sites:metal_sites + reference.size]
chain_difference = np.max(np.abs(chain_part - reference))
assert chain_difference < 1e-9
assert np.max(np.abs(energies)) < BAND
print(f"finite chain of {levels.size} sites: largest difference {chain_difference:.1e} electrons")

# Plain Matsubara sum: slow algebraic convergence.
def matsubara(count):
    y_plain = (2 * np.arange(1, count + 1) - 1) * np.pi
    return 1 + 4 * KT * np.sum(green(1j * KT * y_plain, depth)[2 * depth].real)

tail = matsubara(4000) - reference[2 * depth]
tail_law = (E_CATION + DEFECT) / (np.pi**2 * KT * 4000)
assert abs(tail / tail_law - 1) < 2e-3
print(f"Matsubara error: N=24 {matsubara(24)-reference[2*depth]:.4f}, N=4000 {tail:.3e} (law {tail_law:.3e})")

# Uniform real-energy grids across the gap resonance, same window for each rule.
e0, gamma, weight_z = data[depth][0]
print(f"uniform-grid errors at {(2*depth+1)*CELL/2:.3f} nm (electrons):")
for ratio in (4, 40):
    h = ratio * gamma
    m = int(round(0.4 / h))

    def integrand(energy):
        return -2 / np.pi * green(energy, depth)[2 * depth].imag * fermi(energy)
    energy, weight = peak_rule(e0, gamma, m * h)
    exact = integrand(energy) @ weight
    values = integrand(e0 + h * np.arange(-m, m + 1))
    on_peak = h * (values.sum() - (values[0] + values[-1]) / 2) - exact
    between = h * integrand(e0 + h * (np.arange(-m, m) + 0.5)).sum() - exact
    amplitude = 2 * weight_z * float(fermi(e0))
    law_on = amplitude * (1 / np.tanh(np.pi * gamma / h) - 1)
    law_between = amplitude * (np.tanh(np.pi * gamma / h) - 1)
    assert abs(on_peak - law_on) < 0.01 * abs(law_on) + 1e-4
    assert abs(between - law_between) < 0.01 * abs(law_between) + 1e-4
    print(f"  h/gamma={ratio}: on peak {on_peak:.5f} (law {law_on:.5f}), between {between:.5f} (law {law_between:.5f})")

# Contact charge relative to the bulk semiconductor.
y, r = fermi_poles(60)
z = 1j * KT * y
bulk = []
for first, second in ((E_CATION, E_ANION), (E_ANION, E_CATION)):
    bulk_green = 1 / (z - first - 2 * HOP**2 * surface(z, second, first, HOP))
    bulk.append(1 + 4 * KT * bulk_green.real @ r)
assert abs(sum(bulk) - 2) < 1e-8
print(f"bulk electrons on cation, anion = {bulk[0]:.6f}, {bulk[1]:.6f}")
for d in DEPTHS:
    with_defect = pole_charge(d, 60) - np.tile(bulk, d + 9)
    without = pole_charge(d, 60, 0.0) - np.tile(bulk, d + 9)
    assert np.max(np.abs(with_defect[-2:])) < 1e-6
    added = with_defect.sum() - without.sum()
    expected = 2 * float(fermi(data[d][0][0]))
    if d == max(DEPTHS):
        assert abs(added - expected) < 1e-4
    print(f"depth {(2*d+1)*CELL/2:.3f} nm: contact charge {-with_defect.sum():.6f} e, without defect {-without.sum():.6f} e")
    print(f"  electrons added by defect {added:.6f}; 2f(E0) = {expected:.6f}")

# Sizes of neglected effects, with rough material inputs.
# Repulsion and image energy use the fast permittivity. The image energy lowers
# a level that is neutral when empty. Image energy and band bending are applied
# to the bare defect orbital only, so the resonance moves by about Z times as much.
EPS_FAST, EPS_STATIC, DONORS = 5.0, 300.0, 1e18     # donors per cm^3
distance = (2 * depth + 1) * CELL / 2
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9
repulsion = coulomb / (EPS_FAST * CELL)
one = np.exp(-e0 / KT)
two = np.exp(-(2 * e0 + repulsion) / KT)
correlated = (2 * one + 2 * two) / (1 + 2 * one + two)
image = coulomb / (4 * EPS_FAST * distance)
depletion = np.sqrt(2 * EPS_STATIC * const.epsilon_0 * E_CATION / (const.e * DONORS * 1e6))
field = 2 * E_CATION / depletion
bending = field * distance * 1e-9
mass_unit = const.hbar**2 / (const.m_e * const.e) * 1e18
mass = mass_unit * HALF_GAP / (HOP * CELL)**2
heavy_hop = 0.8
heavy = resonance(depth, -0.5, 0.6, heavy_hop)
print(f"rough inputs: eps fast {EPS_FAST}, static {EPS_STATIC}, donors {DONORS:.0e} cm^-3")
print(f"neglected effects at depth {distance:.3f} nm:")
print(f"  repulsion {repulsion:.3f} eV: level electrons {correlated:.4f} instead of {2*float(fermi(e0)):.4f}")
print(f"  image energy {image:.4f} eV, lowering the defect orbital alone: defect-site electrons {pole_charge(depth, 60, DEFECT-image)[2*depth]:.4f}")
print(f"  depletion width {depletion*1e9:.1f} nm, field {field*1e-8:.4f} MV/cm")
print(f"  band bending {bending:.4f} eV, lowering the defect orbital alone: defect-site electrons {pole_charge(depth, 60, DEFECT-bending)[2*depth]:.4f}")
print(f"  band-edge mass {mass:.3f} m0; hopping {heavy_hop} eV gives {mass*(HOP/heavy_hop)**2:.3f} m0, gamma {heavy[1]:.3e} eV")
print("checks complete")
```

Output:

```
kT = 0.025852 eV at 300 K; spectral bound X = 193.41
cation, anion, metal levels = 1.2, -2.0, 0.0 eV
hoppings semiconductor, metal, contact = 1.0, 2.5, 1.0 eV
defect level shift = -1.9 eV; cell length = 0.39 nm
semiconductor bands: -2.9612 to -2.0 and 1.2 to 2.1612 eV
poles y_p for N=4: 3.14159 9.42676 16.60632 46.31951
residues for N=4: 1.00000 1.00296 1.56205 14.43500
300 K: poles for Fermi error 1e-08 = 22, estimate 20.85
30 K: poles for Fermi error 1e-08 = 67, estimate 66.48
depth 0.975 nm: E0 = 0.041128 eV, gamma = 1.4046e-03 eV, Z = 0.7057
  lower resonance: E = -3.13687 eV, gamma = 6.905e-04 eV
  sum-rule error: coarse rule 9.1e-15, dense rule 1.8e-15
  defect-site electrons: direct 0.76825093, 24 poles 0.76825093
  uniform points for 1e-6: 1.64e+04; dense reference points: 21800
depth 1.365 nm: E0 = 0.041831 eV, gamma = 8.2769e-05 eV, Z = 0.7055
  lower resonance: E = -3.13965 eV, gamma = 1.004e-04 eV
  sum-rule error: coarse rule 2.4e-14, dense rule 2.5e-14
  defect-site electrons: direct 0.75513699, 24 poles 0.75513699
  uniform points for 1e-6: 2.79e+05; dense reference points: 22080
depth 2.145 nm: E0 = 0.041875 eV, gamma = 2.8670e-07 eV, Z = 0.7055
  lower resonance: E = -3.14012 eV, gamma = 2.315e-06 eV
  sum-rule error: coarse rule 2.5e-07, dense rule 3.8e-12
  defect-site electrons: direct 0.75435270, 24 poles 0.75435270
  uniform points for 1e-6: 8.05e+07; dense reference points: 22640
coarse-rule error, deepest defect: valence band 2.5e-07, conduction band 1.1e-09
defect-site |error| (electrons) at the three depths, and bound:
  N= 4: 1.10e-01 1.10e-01 1.10e-01; bound 6.44e-01
  N= 8: 5.22e-03 5.22e-03 5.22e-03; bound 1.14e-01
  N=12: 2.50e-05 2.50e-05 2.50e-05; bound 4.16e-03
  N=16: 1.72e-08 1.72e-08 1.72e-08; bound 4.00e-05
  N=20: 1.88e-12 1.86e-12 4.47e-12; bound 1.09e-07
finite chain of 1024 sites: largest difference 5.1e-15 electrons
Matsubara error: N=24 -0.0955, N=4000 -6.859e-04 (law -6.859e-04)
uniform-grid errors at 1.365 nm (electrons):
  h/gamma=4: on peak 0.12254 (law 0.12254), between -0.08036 (law -0.08036)
  h/gamma=40: on peak 2.74524 (law 2.74524), between -0.21517 (law -0.21517)
bulk electrons on cation, anion = 0.220422, 1.779578
depth 0.975 nm: contact charge -0.362039 e, without defect -0.009721 e
  electrons added by defect 0.352319; 2f(E0) = 0.338519
depth 1.365 nm: contact charge -0.341461 e, without defect -0.009721 e
  electrons added by defect 0.331740; 2f(E0) = 0.330932
depth 2.145 nm: contact charge -0.340187 e, without defect -0.009721 e
  electrons added by defect 0.330467; 2f(E0) = 0.330464
rough inputs: eps fast 5.0, static 300.0, donors 1e+18 cm^-3
neglected effects at depth 1.365 nm:
  repulsion 0.738 eV: level electrons 0.2839 instead of 0.3309
  image energy 0.0527 eV, lowering the defect orbital alone: defect-site electrons 1.1708
  depletion width 199.5 nm, field 0.1203 MV/cm
  band bending 0.0164 eV, lowering the defect orbital alone: defect-site electrons 0.8591
  band-edge mass 0.802 m0; hopping 0.8 eV gives 1.252 m0, gamma 1.145e-05 eV
checks complete
```
